# Averaging linear-response stopping over impact parameters in a crystal: test program

```python
"""
Result under test: for a charge crossing a periodic linear medium, the stopping
averaged over uniform impact parameters and over the path is
  S = (e^2/eps0) * integral over BZ d3q/(2 pi)^3 * sum over G of
      (k.vhat) f(k)^2 / k^2 * Im[-epsinv_GG(q, k.v)],      k = q + G,
where epsinv is the INVERSE dielectric matrix and f the projectile form factor.
Medium: P'' + damping P' + w_bind^2 P = eps0 Omega^2(r) E, with
  Omega^2(r) = w_mean^2 * product over axes of (1 + modulation cos(g x)).
Road 1: diagonalization of the symmetrized dielectric matrix 1 + chi(w) L.
Road 2: time stepping of P on a grid and the force on the moving charge.
In road 2 the charge is repeated in a supercell, so q takes discrete values.
Strong modulation with weak damping would need a finer grid in road 2.
"""
from functools import lru_cache
from itertools import product
import numpy as np
from scipy.constants import e, epsilon_0, hbar
from scipy.fft import rfftn, irfftn
from scipy.integrate import quad
from scipy.special import exp1

lattice = 0.4e-9            # cubic lattice constant, m
g = 2 * np.pi / lattice     # shortest reciprocal vector, 1/m
sigma = 0.1e-9              # Gaussian width of the projectile charge, m
speed = 3.2e6               # projectile speed, m/s
w_mean = 15 * e / hbar      # root of the mean squared plasma frequency, rad/s
w_bind = 5 * e / hbar       # binding frequency, rad/s
damping = 6 * e / hbar      # damping rate, 1/s
modulation = 0.3            # density modulation along each axis
cells = 2                   # supercell edge in lattice constants
cutoff = 3                  # largest integer component of G in the matrices
to_ev_nm = 1e-9 / e         # J/m to eV/nm
prefactor = e**2 / (epsilon_0 * lattice**3)


def chi(w):
    return w_mean**2 / (w_bind**2 - w**2 - 1j * damping * w)


@lru_cache(maxsize=None)
def plane_waves(gmax):
    """Integer reciprocal vectors and density harmonics of their differences."""
    n = np.array(list(product(range(-gmax, gmax + 1), repeat=3)))
    d = np.abs(n[:, None] - n[None])
    w = np.where(d == 0, 1.0, np.where(d == 1, modulation / 2, 0.0)).prod(-1)
    return n, w


def crystal_modes(q, gmax):
    """Eigenmodes of L at wave vector q (in units of g); k = 0 is left out."""
    n, w = plane_waves(gmax)
    k = g * (n + np.array(q))
    size = np.linalg.norm(k, axis=1)
    keep = size > 1e-9 * g
    n, k, size, w = n[keep], k[keep], size[keep], w[np.ix_(keep, keep)]
    unit = k / size[:, None]
    lam, vec = np.linalg.eigh((unit @ unit.T) * w)
    return n, k, size, lam, vec


def supercell_mesh(gmax):
    qs = list(product(np.arange(cells) / cells, repeat=3))
    return [(1 / len(qs), crystal_modes(q, gmax)) for q in qs]


def dense_mesh(nx, nt):
    """Midpoint zone mesh for motion along x, reduced by cubic symmetry."""
    points = []
    for i in range(nx // 2):
        for j in range(nt // 2):
            for m in range(j + 1):
                q = ((i + 0.5) / nx, (j + 0.5) / nt, (m + 0.5) / nt)
                points.append((1.0 if j == m else 2.0, q))
    total = sum(p[0] for p in points)
    return [(wt / total, crystal_modes(q, cutoff)) for wt, q in points]


def diagonal_stopping(mesh, velocity, local_fields=True):
    """Uses epsinv_GG, or 1/eps_GG when local_fields is False."""
    velocity = np.asarray(velocity, float)
    total = 0.0
    for weight, (n, k, size, lam, vec) in mesh:
        w = k @ velocity
        if local_fields:
            inv = (vec**2 / (1 + chi(w)[:, None] * lam)).sum(1)
        else:
            inv = 1 / (1 + chi(w))
        along = w / np.linalg.norm(velocity)
        total += weight * np.sum(along * np.exp(-(size * sigma)**2)
                                 / size**2 * (-inv.imag))
    return prefactor * total


def row_stopping(mesh, v, by, bz):
    """Path-averaged stopping along x at impact parameter (by, bz)*lattice."""
    total = 0.0
    for weight, (n, k, size, lam, vec) in mesh:
        c = np.exp(-(size * sigma)**2 / 2) / size
        c = c * np.exp(-2j * np.pi * (n[:, 1] * by + n[:, 2] * bz))
        for nx in np.unique(n[:, 0]):
            s = n[:, 0] == nx
            kx = k[s][0, 0]
            y = vec[s].T @ c[s]
            loss = -(1 / (1 + chi(kx * v) * lam)).imag
            total += weight * kx * np.sum(np.abs(y)**2 * loss)
    return prefactor * total


def path_harmonic(mesh, v):
    """Coefficient of exp(i g x) in the instantaneous stopping along x."""
    total = 0j
    for weight, (n, k, size, lam, vec) in mesh:
        where = {tuple(t): i for i, t in enumerate(n.tolist())}
        pairs = [(where[(a + 1, b, c)], i) for (a, b, c), i in where.items()
                 if (a + 1, b, c) in where]
        out, inn = np.array(pairs).T
        inv = (vec[out] * vec[inn]
               / (1 + chi(k[inn, 0] * v)[:, None] * lam)).sum(1)
        form = np.exp(-(size * sigma)**2 / 2) / size
        total += weight * np.sum(1j * k[out, 0] * form[out] * form[inn] * inv)
    return prefactor * total


# ---- time-domain flight on a real-space grid, no dielectric matrix ----
N = 9 * cells
volume = (cells * lattice)**3
full = np.fft.fftfreq(N, 1 / N) * g / cells
half = np.arange(N // 2 + 1) * g / cells
K = np.array(np.meshgrid(full, full, half, indexing="ij"))
K2 = (K**2).sum(0)
K2[0, 0, 0] = 1.0
K_over = K / K2
form_factor = np.exp(-K2 * sigma**2 / 2)
multiplicity = np.full(N // 2 + 1, 2.0)
multiplicity[[0, -1]] = 1.0
profile = 1 + modulation * np.cos(g * np.arange(N) * cells * lattice / N)
strength = w_mean**2 * (profile[:, None, None] * profile[None, :, None]
                        * profile[None, None, :])


def fly(direction, start, samples):
    """Instantaneous drag over one path period, and mean heat per length."""
    direction = np.array(direction, float)
    path = lattice * np.linalg.norm(direction)
    unit = direction / np.linalg.norm(direction)
    dt = path / (speed * samples)
    settle = int(np.ceil(18 / (damping * path / speed))) * samples
    forward = np.tensordot(unit, K, 1)
    reader = e * multiplicity * form_factor * np.tensordot(unit, K_over, 1)
    source = 1j * e / (epsilon_0 * volume) * form_factor
    hop = np.exp(-1j * forward * speed * dt)
    phase = np.exp(-1j * np.tensordot(np.array(start) * lattice, K, 1))
    p = np.zeros((3, N, N, N))       # polarization divided by eps0
    p_old = p.copy()
    drag, heat = [], 0.0
    for step in range(settle + samples):
        div = (K * rfftn(p, axes=(1, 2, 3))).sum(0) / N**3
        field = irfftn(-K_over * (source * phase + div),
                       s=(N, N, N), axes=(1, 2, 3)) * N**3
        p_new = (2 * p - (1 - damping * dt / 2) * p_old
                 + dt**2 * (strength * field - w_bind**2 * p))
        p_new /= 1 + damping * dt / 2
        if step >= settle:
            drag.append(np.sum(reader * phase.conj() * div).real)
            rate = (p_new - p_old) / (2 * dt)
            heat += (damping * epsilon_0 * np.sum(rate**2 / strength)
                     * volume / N**3 / speed / samples)
        p_old, p = p, p_new
        phase = phase * hop
    return np.array(drag), heat


def close(a, b, tol):
    return abs(a - b) <= tol * abs(b)


print(f"lattice constant {lattice*1e9:.2f} nm, charge width {sigma*1e9:.2f} nm")
print(f"hbar*w_mean {hbar*w_mean/e:.1f} eV, hbar*w_bind {hbar*w_bind/e:.1f} eV,"
      f" hbar*damping {hbar*damping/e:.1f} eV")
print(f"modulation {modulation:.2f}, speed {speed:.2e} m/s, charge number 1")
print(f"g {g*1e-9:.3f} 1/nm, supercell edge {cells} lattice constants")

# Cutoff test at the zone corner, where the set of k is most lopsided.
v_x = np.array([speed, 0, 0])
corner = [diagonal_stopping([(1.0, crystal_modes((0.5, 0.5, 0.5), m))], v_x)
          for m in (cutoff, cutoff + 1)]
print(f"zone-corner term, G up to {cutoff} and {cutoff+1}:"
      f" {corner[0]*to_ev_nm:.3f}, {corner[1]*to_ev_nm:.3f} eV/nm")
assert close(corner[0], corner[1], 0.01)

# The 4 x 4 grid of impact parameters reduces to six by cubic symmetry.
# Time-step error is of order (w dt)^2/12, below one percent here.
small = supercell_mesh(cutoff)
mean_trace, flux_mean, flux_norm, values = 0.0, 0.0, 0.0, []
share = [0.25, 0.5, 0.25]
print("Supercell, motion along x: b/a, flight, matrix, heat (eV/nm)")
for i in range(3):
    for j in range(i, 3):
        trace, heat = fly((1, 0, 0), (0, i / 4, j / 4), 40)
        flown = trace.mean()
        matrix = row_stopping(small, speed, i / 4, j / 4)
        print(f"  ({i/4:.2f},{j/4:.2f}) {flown*to_ev_nm:9.3f}"
              f" {matrix*to_ev_nm:9.3f} {heat*to_ev_nm:9.3f}")
        assert close(flown, matrix, 0.01)
        assert close(heat, flown, 0.01)
        assert flown > 0
        weight = share[i] * share[j] * (1 if i == j else 2)
        flux = ((1 - np.cos(np.pi * i / 2)) * (1 - np.cos(np.pi * j / 2)))
        mean_trace = mean_trace + weight * trace
        flux_mean += weight * flux * flown
        flux_norm += weight * flux
        values.append(flown)
flux_mean /= flux_norm
averaged = mean_trace.mean()
diagonal = diagonal_stopping(small, v_x)
naive = diagonal_stopping(small, v_x, local_fields=False)
print(f"uniform average of flights  {averaged*to_ev_nm:.3f} eV/nm")
print(f"diagonal of inverse matrix  {diagonal*to_ev_nm:.3f} eV/nm")
print(f"inverse of diagonal element {naive*to_ev_nm:.3f} eV/nm")
print(f"flux (1-cos gy)(1-cos gz)   {flux_mean*to_ev_nm:.3f} eV/nm")
assert close(averaged, diagonal, 0.01)
assert abs(naive - diagonal) > 0.05 * diagonal
assert max(values) - min(values) > 0.05 * diagonal
assert abs(flux_mean - averaged) > 0.01 * averaged

# Oscillation along the path that survives the impact-parameter average.
position = np.arange(40) / 40
flown_k = np.mean(mean_trace * np.exp(-2j * np.pi * position))
matrix_k = path_harmonic(small, speed)
print(f"path oscillation amplitude: flight {2*abs(flown_k)*to_ev_nm:.3f},"
      f" matrix {2*abs(matrix_k)*to_ev_nm:.3f} eV/nm")
assert close(flown_k, matrix_k, 0.02)

# High-index direction: one path alone gives the diagonal value.
index = np.array([1, 3, 9])
tilted = diagonal_stopping(small, speed * index / np.linalg.norm(index))
print(f"direction [1 3 9], diagonal formula {tilted*to_ev_nm:.3f} eV/nm")
for start in ((0, 0, 0), (0, 0.5, 0.5)):
    flown = fly(index, start, 400)[0].mean()
    print(f"  flight from b/a = ({start[1]:.1f},{start[2]:.1f}):"
          f" {flown*to_ev_nm:.3f} eV/nm")
    assert close(flown, tilted, 0.01)

# One diagonal element with and without local fields.
n, k, size, lam, vec = crystal_modes((0.5, 0, 0), cutoff)
home = int(np.where((n == 0).all(1))[0][0])
w = k[home, 0] * speed
loss_full = -np.sum(vec[home]**2 / (1 + chi(w) * lam)).imag
loss_bare = -(1 / (1 + chi(w))).imag
print(f"q = g/2 along x, hbar*w = {hbar*w/e:.3f} eV:")
print(f"  Im[-epsinv_00] = {loss_full:.4f}, Im[-1/eps_00] = {loss_bare:.4f}")

# Infinite crystal: dense zone mesh.
dense = dense_mesh(16, 6)
coarse = diagonal_stopping(dense_mesh(12, 4), v_x)
fine = diagonal_stopping(dense, v_x)
print(f"zone mesh check at {speed:.1e} m/s: coarse {coarse*to_ev_nm:.3f},"
      f" fine {fine*to_ev_nm:.3f} eV/nm")
assert close(coarse, fine, 0.01)
print("Infinite crystal, stopping in eV/nm:")
print("  v (m/s)   average  1/eps_GG  integral  row b=0  channel b=(a/2,a/2)")
for v in (2.4e6, 3.2e6, 4.0e6):
    mean = diagonal_stopping(dense, (v, 0, 0))
    bare = diagonal_stopping(dense, (v, 0, 0), local_fields=False)

    def integrand(x):
        return x * -(1 / (1 + chi(g * x * v))).imag * exp1((g * x * sigma)**2)

    area = quad(integrand, 0, 4, limit=300, points=[0.3, 0.5, 0.8, 1.5])[0]
    uniform = e**2 / (4 * np.pi**2 * epsilon_0) * g**2 * area
    row = row_stopping(dense, v, 0, 0)
    channel = row_stopping(dense, v, 0.5, 0.5)
    print(f"  {v:.1e} {mean*to_ev_nm:9.3f} {bare*to_ev_nm:9.3f}"
          f" {uniform*to_ev_nm:9.3f} {row*to_ev_nm:9.3f}"
          f" {channel*to_ev_nm:9.3f}")
    assert close(bare, uniform, 0.01)
    assert min(row, channel, mean) > 0
    if v == speed:
        print(f"  average at this speed in SI: {mean:.4e} J/m")

print("finished without a failed check")
```

Output:

```
lattice constant 0.40 nm, charge width 0.10 nm
hbar*w_mean 15.0 eV, hbar*w_bind 5.0 eV, hbar*damping 6.0 eV
modulation 0.30, speed 3.20e+06 m/s, charge number 1
g 15.708 1/nm, supercell edge 2 lattice constants
zone-corner term, G up to 3 and 4: 27.616, 27.619 eV/nm
Supercell, motion along x: b/a, flight, matrix, heat (eV/nm)
  (0.00,0.00)    24.567    24.546    24.542
  (0.00,0.25)    24.041    24.020    24.016
  (0.00,0.50)    23.451    23.428    23.426
  (0.25,0.25)    23.143    23.122    23.119
  (0.25,0.50)    22.194    22.171    22.171
  (0.50,0.50)    20.903    20.881    20.882
uniform average of flights  23.118 eV/nm
diagonal of inverse matrix  23.096 eV/nm
inverse of diagonal element 27.204 eV/nm
flux (1-cos gy)(1-cos gz)   22.109 eV/nm
path oscillation amplitude: flight 2.633, matrix 2.632 eV/nm
direction [1 3 9], diagonal formula 16.718 eV/nm
  flight from b/a = (0.0,0.0): 16.728 eV/nm
  flight from b/a = (0.5,0.5): 16.728 eV/nm
q = g/2 along x, hbar*w = 16.543 eV:
  Im[-epsinv_00] = 1.7896, Im[-1/eps_00] = 2.1450
zone mesh check at 3.2e+06 m/s: coarse 14.941, fine 14.982 eV/nm
Infinite crystal, stopping in eV/nm:
  v (m/s)   average  1/eps_GG  integral  row b=0  channel b=(a/2,a/2)
  2.4e+06    13.061    13.313    13.323    13.451    12.616
  3.2e+06    14.982    15.258    15.268    15.802    14.171
  average at this speed in SI: 2.4005e-09 J/m
  4.0e+06    14.835    15.039    15.082    15.617    14.070
finished without a failed check
```
